# The ideal Fermi gas between the degenerate and classical limits

## Problem

$N$ identical, non-interacting fermions of mass $m$ are in equilibrium at temperature $T$ in a cube of volume $V=L^3$ with periodic boundary conditions. A particle of wave vector $\mathbf q$ has the energy $\varepsilon=\hbar^2q^2/2m$, and each $\mathbf q$ carries $g$ internal states of equal energy. The chemical potential $\mu$ is measured from $\varepsilon=0$. The thermodynamic limit $N,V\to\infty$ is taken at fixed density $n=N/V$. With Boltzmann's constant $k$ and $\beta=1/kT$, define

$$\lambda=\frac{h}{\sqrt{2\pi mkT}},\qquad r=\frac{n\lambda^3}{g},\qquad \eta=\frac{\mu}{kT},\qquad z=e^\eta,$$

and the Fermi integrals

$$f_\nu(z)=\frac1{\Gamma(\nu)}\int_0^\infty\frac{x^{\nu-1}\,dx}{z^{-1}e^x+1},\qquad \nu>0.\tag{1}$$

**(a)** In the grand canonical ensemble, express $r$, the pressure $P$ and the heat capacity $C_V$ through the $f_\nu$. Expand $\mu$, $P$ and $C_V$ through order $r^3$, and find the degenerate limit.

**(b)** Derive the expansions and the closed forms again in the canonical ensemble, from the antisymmetry of the states.

**(c)** State what each route assumes.

**(d)** Evaluate the results for the electrons of a model semiconductor at $T/T_F$ from 0.5 to 3, where $T_F$ is the Fermi temperature.

## Answer

The closed forms are

$$r=f_{3/2}(z),\qquad \frac{P}{nkT}=\frac{f_{5/2}(z)}{f_{3/2}(z)},\tag{2}$$

$$\frac{C_V}{Nk}=\frac{15}{4}\frac{f_{5/2}(z)}{f_{3/2}(z)}-\frac94\frac{f_{3/2}(z)}{f_{1/2}(z)}.\tag{3}$$

Elimination of $z$ at small $r$ gives

$$\frac{\mu}{kT}=\ln r+\frac{r}{\sqrt8}+\Big(\frac3{16}-\frac{\sqrt3}{9}\Big)r^2+A_3r^3+O(r^4),\tag{4}$$

$$\frac{P}{nkT}=1+\frac{r}{2^{5/2}}+B_2r^2+B_3r^3+O(r^4),\tag{5}$$

$$\frac{C_V}{Nk}=\frac32\Big[1-\frac{r}{2^{7/2}}-2B_2r^2-\frac72B_3r^3+O(r^4)\Big].\tag{6}$$

Equation (4) is the Joyce–Dixon series. The coefficients of $r^j$ in (4) and (5) are called $A_j$ and $B_j$:

| $j$ | $A_j$ | value | $B_j$ | value |
|---|---|---|---|---|
| 1 | $2^{-3/2}$ | 0.3536 | $2^{-5/2}$ | 0.1768 |
| 2 | $\frac3{16}-\frac{\sqrt3}9$ | −0.004950 | $\frac18-\frac{2\sqrt3}{27}$ | −0.003300 |
| 3 | $\frac18+\frac{5\sqrt2}{48}-\frac{\sqrt6}9$ | 1.484 × 10⁻⁴ | $\frac3{32}+\frac{5\sqrt2}{64}-\frac{\sqrt6}{12}$ | 1.113 × 10⁻⁴ |

## Preliminaries

For $|z|<1$ the Fermi factor in (1) is a geometric series in $ze^{-x}$. Since $\int_0^\infty x^{\nu-1}e^{-\ell x}dx=\Gamma(\nu)\ell^{-\nu}$, integration term by term gives

$$f_\nu(z)=\sum_{\ell=1}^\infty(-1)^{\ell-1}\frac{z^\ell}{\ell^\nu}.\tag{7}$$

Acting on the Fermi factor, $z\,\partial_z$ equals $-\partial_x$. An integration by parts therefore gives, for every $z>0$,

$$z\frac{df_\nu}{dz}=\frac{df_\nu}{d\eta}=f_{\nu-1},\qquad \nu>1.\tag{8}$$

Because $f_{1/2}>0$, the function $f_{3/2}$ increases strictly from $f_{3/2}(0)=0$. It is unbounded, since the Fermi factor exceeds $1/2$ for $x<\eta$. Hence $r=f_{3/2}(z)$ has one positive solution $z$ for each $r>0$.

The Fermi energy is defined by filling a sphere in $\mathbf q$ space with $N$ particles: $E_F=kT_F=(\hbar^2/2m)(6\pi^2n/g)^{2/3}$. Solving for $n$ and inserting it in the definition of $r$ gives

$$r=\frac{4}{3\sqrt\pi}\Big(\frac{T_F}{T}\Big)^{3/2}.\tag{9}$$

Small $r$ is thus the classical side of the crossover and large $r$ the degenerate side.

## (a) First route: occupation numbers and Lagrange inversion

### Step 1. The grand partition function

Each one-particle state holds zero or one fermion, and the total energy is the sum of the occupied energies. The grand partition function therefore factorises over the states $i$:

$$\Xi=\prod_i\big(1+ze^{-\beta\varepsilon_i}\big).$$

In the thermodynamic limit the sum in $\ln\Xi$ becomes $gV\int d^3q/(2\pi)^3$. With $x=\beta\varepsilon$, the number of states in $dx$ is $(gV/\lambda^3)(2/\sqrt\pi)\,x^{1/2}dx$, so

$$\ln\Xi=\frac{gV}{\lambda^3}\frac{2}{\sqrt\pi}\int_0^\infty x^{1/2}\ln\big(1+ze^{-x}\big)\,dx.$$

Integrate by parts, with $\frac23x^{3/2}$ as the primitive of $x^{1/2}$. The boundary terms vanish, and the prefactor becomes $4/(3\sqrt\pi)=1/\Gamma(5/2)$. Thus

$$\ln\Xi=\frac{gV}{\lambda^3}f_{5/2}(z).\tag{10}$$

The pressure follows from $PV=kT\ln\Xi$ and the mean particle number from $N=z\,\partial_z\ln\Xi$. With (8),

$$P=\frac{gkT}{\lambda^3}f_{5/2}(z),\qquad n=\frac{g}{\lambda^3}f_{3/2}(z).$$

The second equation and the quotient of the two are (2).

### Step 2. The heat capacity

The energy is $U=-\partial_\beta\ln\Xi$ at fixed $z$ and $V$. Since $\lambda^{-3}\propto\beta^{-3/2}$,

$$U=\frac32kT\,\frac{gV}{\lambda^3}f_{5/2}(z)=\frac32PV.$$

The derivative defining $C_V$ is taken at fixed $N$ and $V$, so $z$ changes with $T$. Constant density means that $T^{3/2}f_{3/2}(z)$ is constant, and its logarithmic derivative gives

$$T\Big(\frac{\partial\eta}{\partial T}\Big)_n=-\frac32\frac{f_{3/2}}{f_{1/2}}.\tag{11}$$

As $U\propto T^{5/2}f_{5/2}(z)$,

$$C_V=\frac32k\,\frac{gV}{\lambda^3}\Big[\frac52f_{5/2}+f_{3/2}\,T\Big(\frac{\partial\eta}{\partial T}\Big)_n\Big].$$

Inserting (11) and dividing by $Nk=k(gV/\lambda^3)f_{3/2}$ gives (3).

### Step 3. Inversion of the Fermi integral

By (7), $f_{3/2}$ is analytic at $z=0$, with value 0 and derivative 1. By the inverse function theorem, $z(r)$ is analytic near $r=0$ and $z/r\to1$. Then $\ln(z/r)$ is analytic in a disc about $r=0$ and vanishes at its centre, so that

$$\eta=\ln r+\sum_{j\ge1}A_jr^j,\qquad r\frac{d\eta}{dr}=1+\sum_{j\ge1}jA_jr^j.\tag{12}$$

Cauchy's formula on a small circle about $r=0$ extracts $jA_j$. The image of this circle winds once about $z=0$, and $d\eta=dz/z$. Therefore

$$jA_j=\frac1{2\pi i}\oint\frac{d\eta}{dr}\frac{dr}{r^j}=\frac1{2\pi i}\oint\frac{dz}{z\,[f_{3/2}(z)]^j}.$$

Writing $[z^j]$ for the coefficient of $z^j$, the residue is

$$A_j=\frac1j\,[z^j]\Big(\frac{z}{f_{3/2}(z)}\Big)^j.\tag{13}$$

Put $c_\ell=\ell^{-3/2}$ and $f_{3/2}(z)/z=1-u$, where $u=c_2z-c_3z^2+c_4z^3-\dots$ by (7). The binomial series needed are

$$(1-u)^{-1}=1+u+\dots,\qquad (1-u)^{-2}=1+2u+3u^2+\dots,$$

$$(1-u)^{-3}=1+3u+6u^2+10u^3+\dots$$

With $u^2=c_2^2z^2-2c_2c_3z^3+\dots$ and $u^3=c_2^3z^3+\dots$, equation (13) gives

$$A_1=c_2=\frac1{\sqrt8},\qquad A_2=\frac32c_2^2-c_3=\frac3{16}-\frac{\sqrt3}9,$$

$$A_3=c_4-4c_2c_3+\frac{10}3c_2^3=\frac18-\frac{\sqrt6}9+\frac{5\sqrt2}{48}.$$

This is (4).

### Step 4. Pressure and heat capacity in powers of $r$

By (8), $df_{5/2}=f_{3/2}\,d\eta=r\,d\eta$. Insert (12), integrate from $r=0$, where $f_{5/2}=0$, and divide by $r$:

$$\frac{P}{nkT}=1+\sum_{j\ge1}B_jr^j,\qquad B_j=\frac{j}{j+1}A_j.\tag{14}$$

The factors $1/2$, $2/3$ and $3/4$ turn the three $A_j$ into the $B_j$ of the table, which proves (5).

Equation (8) also gives $dr/d\eta=f_{1/2}$, so $f_{3/2}/f_{1/2}=r\,d\eta/dr$. By (12) and (14), the coefficient of $r^j$ in this ratio is $(j+1)B_j$. The coefficient of $r^j$ in (3) is then $[15-9(j+1)]B_j/4$, and

$$\frac{C_V}{Nk}=\frac32\Big[1+\sum_{j\ge1}\Big(1-\frac{3j}2\Big)B_jr^j\Big].\tag{15}$$

For $j=1,2,3$ the factor in parentheses is $-1/2$, $-2$ and $-7/2$, which proves (6).

### Step 5. The degenerate limit

For $\eta\to\infty$ the Sommerfeld expansion of (1) is

$$f_\nu=\frac{\eta^\nu}{\Gamma(\nu+1)}\Big[1+\frac{\pi^2\nu(\nu-1)}{6\eta^2}+O(\eta^{-4})\Big].$$

Its leading term for $\nu=3/2$, compared with (9), gives $\eta\simeq T_F/T$, that is $\mu\to E_F$. The two ratios in (3) become

$$\frac{f_{5/2}}{f_{3/2}}=\frac{2\eta}5\Big(1+\frac{\pi^2}{2\eta^2}+\dots\Big),\qquad \frac{f_{3/2}}{f_{1/2}}=\frac{2\eta}3\Big(1+\frac{\pi^2}{6\eta^2}+\dots\Big).$$

The terms proportional to $\eta$ cancel in (3), leaving $\pi^2/(2\eta)$. Hence $P\to\frac25nE_F$ and $C_V/Nk\simeq(\pi^2/2)\,T/T_F$. Equations (2) and (3) join these limits to the classical values $P=nkT$ and $C_V=\frac32Nk$.

## (b) Second route: permutation cycles at fixed particle number

### Step 1. The antisymmetrised trace

Let $\hat\sigma$ be the operator that permutes the particles according to the permutation $\sigma$. The projector on antisymmetric states is $(1/N!)\sum_\sigma\operatorname{sgn}(\sigma)\,\hat\sigma$. The canonical partition function is therefore

$$Z_N=\frac1{N!}\sum_\sigma\operatorname{sgn}(\sigma)\operatorname{Tr}\big(\hat\sigma\,e^{-\beta H}\big),\tag{16}$$

where the trace runs over the states of $N$ distinguishable particles. Since $H$ is a sum of one-particle kinetic energies, $e^{-\beta H}$ is a product of one-particle kernels, which in infinite space are

$$K_\beta(\mathbf x,\mathbf x')=\lambda^{-3}\exp\big(-\pi|\mathbf x-\mathbf x'|^2/\lambda^2\big).$$

Each permutation splits into disjoint cycles, and its trace factorises over them. In a cycle of length $\ell$ the kernels form a closed chain. The convolution of these $\ell$ Gaussians is $K_{\ell\beta}$, whose diagonal value is $\lambda^{-3}\ell^{-3/2}$. The remaining position integral gives $V$. The internal label is the same round the cycle, so its sum gives $g$. The cycle contributes

$$S_\ell=\frac{M}{\ell^{3/2}},\qquad M=\frac{gV}{\lambda^3}=\frac Nr,\tag{17}$$

together with its sign $(-1)^{\ell-1}$. In the periodic cube the images of the kernel multiply $S_\ell$ by $\big[\sum_{s=-\infty}^{\infty}e^{-\pi s^2L^2/(\ell\lambda^2)}\big]^3$. At fixed $\ell$ this factor tends to 1 faster than any power of $1/L$, and it is set to 1.

### Step 2. Counting the permutations

There are $N!/\prod_\ell(\ell^{m_\ell}m_\ell!)$ permutations with $m_\ell$ cycles of length $\ell$, where $\sum_\ell\ell m_\ell=N$. Equation (16) becomes

$$Z_N=\sum_{\{m_\ell\}}\prod_\ell\frac{(Mb_\ell)^{m_\ell}}{m_\ell!},\qquad b_\ell=\frac{(-1)^{\ell-1}}{\ell^{5/2}}.\tag{18}$$

The identity permutation contributes the classical value $M^N/N!$. Factor it out:

$$Z_N=\frac{M^N}{N!}W_N,\qquad W_N=1+\frac{w_1}M+\frac{w_2}{M^2}+\frac{w_3}{M^3}+\dots$$

Relative to the identity, each cycle of length $\ell$ carries $M^{-(\ell-1)}$. If $s$ particles lie in cycles longer than 1, then $m_1=N-s$, and the factorials leave $N_{(s)}=N(N-1)\cdots(N-s+1)$.

The first order comes from one 2-cycle. The second comes from one 3-cycle or two 2-cycles. The third comes from one 4-cycle, from a 3-cycle with a 2-cycle, or from three 2-cycles. Thus

$$w_1=b_2N_{(2)},\qquad w_2=b_3N_{(3)}+\tfrac12b_2^2N_{(4)},$$

$$w_3=b_4N_{(4)}+b_2b_3N_{(5)}+\tfrac16b_2^3N_{(6)}.$$

### Step 3. The free energy

Write $\ln W_N=\sum_j\kappa_jM^{-j}$. The series of the logarithm gives $\kappa_1=w_1$, $\kappa_2=w_2-\frac12w_1^2$ and $\kappa_3=w_3-w_1w_2+\frac13w_1^3$. The products reduce by

$$N_{(4)}-N_{(2)}^2=-2(2N-3)N_{(2)},\qquad N_{(5)}-N_{(2)}N_{(3)}=-6(N-2)N_{(3)},$$

$$N_{(6)}-3N_{(2)}N_{(4)}+2N_{(2)}^3=8(5N^2-17N+15)N_{(2)}.$$

Consequently

$$\kappa_1=b_2N_{(2)},\qquad \kappa_2=b_3N_{(3)}-b_2^2(2N-3)N_{(2)},$$

$$\kappa_3=b_4N_{(4)}-6b_2b_3(N-2)N_{(3)}+\tfrac43b_2^3(5N^2-17N+15)N_{(2)}.$$

Each of these $\kappa_j$ has degree $j+1$ in $N$. With $M=N/r$, the term $\kappa_j/(NM^j)$ therefore has a finite limit proportional to $r^j$. Take this limit term by term in $F_N=-kT\ln Z_N$, and use Stirling's formula for $N!$:

$$\frac{F_N}{NkT}\to\varphi(r)=\ln r-1+\sum_{j\ge1}\varphi_jr^j.\tag{19}$$

Here $-\varphi_j$ is the leading coefficient of $\kappa_j$:

$$\varphi_1=-b_2=\frac1{2^{5/2}},\qquad \varphi_2=2b_2^2-b_3=\frac1{16}-\frac{\sqrt3}{27},$$

$$\varphi_3=-b_4+6b_2b_3-\frac{20}3b_2^3=\frac1{32}-\frac{\sqrt6}{36}+\frac{5\sqrt2}{192}.$$

### Step 4. Thermodynamic derivatives

The variable $r$ is proportional to $NV^{-1}T^{-3/2}$. Let a prime denote $d/dr$, and write $p=P/nkT$. The relations $\mu=\partial F/\partial N$, $P=-\partial F/\partial V$ and $U=-T^2\,\partial(F/T)/\partial T$ give

$$\eta=\varphi+r\varphi',\qquad p=r\varphi',\qquad U=\tfrac32NkT\,p.\tag{20}$$

One more temperature derivative, with $T\,\partial r/\partial T=-\frac32r$, gives

$$\frac{C_V}{Nk}=\frac32\Big(p-\frac32rp'\Big).\tag{21}$$

Inserting (19) in (20) yields $A_j=(j+1)\varphi_j$ and $B_j=j\varphi_j$. The values $2\varphi_1$, $3\varphi_2$, $4\varphi_3$ are the $A_j$ of the table, and $\varphi_1$, $2\varphi_2$, $3\varphi_3$ are its $B_j$. Equation (21) multiplies each $B_j$ by $1-3j/2$. This proves (4), (5) and (6) without inverting a series.

The first corrections all come from the 2-cycle. Its negative sign raises $\mu$ and $P$ above their classical values. The corresponding excess energy, $\frac32NkT\,r/2^{5/2}$, is proportional to $T^{-1/2}$ at fixed density. It decreases on heating, so the first correction to $C_V$ is negative.

### Step 5. Summation to all orders

Sort the permutations in (16) by the length $\ell$ of the cycle that contains particle $N$. Its other members can be chosen and ordered in $(N-1)!/(N-\ell)!$ ways, and the remaining particles contribute $(N-\ell)!\,Z_{N-\ell}$. With $Z_0=1$,

$$NZ_N=\sum_{\ell=1}^N(-1)^{\ell-1}S_\ell\,Z_{N-\ell}.$$

Define $y_N=Z_{N-1}/Z_N=\exp[\beta(F_N-F_{N-1})]$, which tends to $e^{\beta\mu}=z$. Division by $MZ_N$ gives

$$\frac NM=\sum_{\ell\ge1}\frac{(-1)^{\ell-1}}{\ell^{3/2}}\,y_Ny_{N-1}\cdots y_{N-\ell+1}.\tag{22}$$

The convention $y_0=0$ removes the terms with $\ell>N$.

Solve (22) by iteration in $1/M$, starting from $y_N=N/M$. The coefficient of $M^{-j}$ in $y_N$ is built from products of lower coefficients whose orders add up to $j$. By induction it is a polynomial in $N$ of degree at most $j$ that vanishes at $N=0$. Replacing $N$ by $N-i$ at fixed $i$ leaves the coefficient of $N^j$ unchanged. In the term-by-term limit, all factors in the product in (22) therefore tend to the same power series $z(r)$, and

$$r=\sum_{\ell\ge1}\frac{(-1)^{\ell-1}z^\ell}{\ell^{3/2}}=f_{3/2}(z).\tag{23}$$

From (20), both $(rp)'$ and $r\eta'$ equal $2r\varphi'+r^2\varphi''$. Hence $d(rp)=r\,d\eta=f_{3/2}\,d\eta$. Integration with (8), starting from $rp=0$ at $r=0$, gives $rp=f_{5/2}$, which completes (2).

The same identity reads $p+rp'=r\eta'=f_{3/2}/f_{1/2}$. Eliminating $rp'$ from (21) gives

$$\frac{C_V}{Nk}=\frac32\Big(\frac52p-\frac32\frac{f_{3/2}}{f_{1/2}}\Big),$$

which is (3).

## (c) What each route assumes

**Common premises.** Both routes take non-interacting fermions in equilibrium, a quadratic dispersion in three dimensions, constant $m$ and $g$, and the thermodynamic limit. The absence of interactions gives the product over states in (a) and the product over cycles in (b). The dispersion and the dimension fix $\lambda^{-3}\propto T^{3/2}$, the orders of the $f_\nu$, and $U=\frac32PV$.

**First route.** The gas exchanges energy and particles with a reservoir, and the statistics enter through the occupations 0 and 1. The particle number is identified with its mean. By (10) its variance is $(z\,\partial_z)^2\ln\Xi=Nf_{1/2}/f_{3/2}$, so the relative fluctuation vanishes as $N^{-1/2}$ at fixed $r$.

The sum over states is replaced by an integral at fixed $z$, with no condition on the size of $z$. Equations (2) and (3) are therefore established for every $r>0$. The expansions use the inverse function theorem in addition. It guarantees convergence in some disc about $r=0$ and leaves the radius undetermined.

**Second route.** The gas exchanges energy with a reservoir at fixed $N$, and the statistics enter through the sign of a permutation. The cycle weight (17) takes $L^2\gg\ell\lambda^2$ for each fixed $\ell$. The route assumes that the thermodynamic limit may be interchanged with the expansion in $1/M$, in which order $j$ involves cycles of length at most $j+1$.

Equation (23) is then an identity of power series and establishes (2) and (3) near $r=0$. Its terms grow without bound for $z>1$, that is, for $r$ above

$$r_*=f_{3/2}(1)=\big(1-2^{-1/2}\big)\zeta(3/2).$$

To reach every $r>0$, this route needs the further premise that $\varphi(r)$ is analytic along the positive real axis. The inverse of $f_{3/2}$ is analytic there because $f_{1/2}>0$, so the identity theorem then extends (2) and (3) to the whole axis.

**Independence.** The first route obtains the $A_j$ from a residue and counts no permutations. The second obtains them from the polynomials $\kappa_j$ and uses neither occupation numbers nor $\Xi$. Their agreement shows that, under these premises, the two ensembles give the same expansions.

## (d) Electrons in a model semiconductor

Take non-interacting conduction electrons in one isotropic parabolic band, with an assumed effective mass of 0.3 times the free-electron mass and an assumed degeneracy $g$ = 2 for spin. The assumed density is 1.0 × 10¹⁸ cm$^{-3}$, independent of temperature. The band edge is the zero of energy, and $r=n/N_c$, where $N_c=g/\lambda^3$ is the effective density of states. The following numbers belong to this model.

The Fermi energy is 12.2 meV and the Fermi temperature is 141 K. For each $T/T_F$, equation (9) gives $r$, and the numerical root of $r=f_{3/2}(z)$ gives $\eta$. The columns marked "series" are (4), (5) and (6) through $r^3$.

| $T/T_F$ | $T$ (K) | $r$ | $\ln r$ | $\eta$, series | $\eta$, root |
|---|---|---|---|---|---|
| 0.5 | 70.5 | 2.13 | 0.7550 | 1.4863 | 1.4862 |
| 1 | 141 | 0.752 | -0.2847 | -0.0215 | -0.0215 |
| 2 | 282 | 0.266 | -1.3244 | -1.2307 | -1.2307 |
| 3 | 423 | 0.145 | -1.9326 | -1.8815 | -1.8815 |

| $T/T_F$ | $P/nkT$, series | $P/nkT$, (2) | $C_V/Nk$, series | $C_V/Nk$, (3) |
|---|---|---|---|---|
| 0.5 | 1.3623 | 1.3622 | 1.2571 | 1.2576 |
| 1 | 1.1312 | 1.1312 | 1.4056 | 1.4056 |
| 2 | 1.0468 | 1.0468 | 1.4654 | 1.4654 |
| 3 | 1.0255 | 1.0255 | 1.4810 | 1.4810 |

At the highest temperature the pressure exceeds $nkT$ by 2.55 %, and $C_V$ lies 1.27 % below $\frac32Nk$. At the lowest, these deviations are 36.2 % and 16.2 %, and $\mu$ lies 4.44 meV above the classical value $kT\ln r$.

The chemical potential crosses the band edge at $r_*$ = 0.765, which by (9) is $T/T_F$ = 0.989. The first row lies on the degenerate side of this point, with $z$ = 4.42, so the fugacity series (7) diverges there. The truncated series in $r$ differ in that row from the closed forms by 8.6 × 10⁻⁵ in $\mu/kT$, 6.9 × 10⁻⁵ in $P/nkT$ and 5.1 × 10⁻⁴ in $C_V/Nk$.